# Relative lattice rotation across a coherent 90-degree twin wall

## Problem

An orthorhombic crystal contains two domains, called variants 1 and 2. They share the crystal axis $c$, which points out of the page. In the plane of the page the cell is a rectangle with a short edge $a=5.00$ Å and a long edge $b=5.10$ Å. Variant 1 has its short edge along $x$ and its long edge along $y$. Variant 2 has the two exchanged, or nearly so. The variants meet on a flat wall that contains $c$.

The wall is coherent: every material line lying in it has the same length and the same direction on both sides. Neither variant is elastically strained, and both are free to turn.

If the axes were exchanged exactly, the long edge of variant 2 would lie along $x$ and its short edge along $y$. By what angle must variant 2 be turned from this position to fit variant 1? Which way does the wall run?

## A tempting solution

As the two edges approach equal length, the wall between the two variants approaches the diagonal of a square, at 45° to the edges. The real cell is a rectangle, whose diagonal makes with the short edge the angle

$$
\theta=\arctan\frac{b}{a}=\arctan 1.0200=45.567^\circ .
$$

The diagonal has moved by $\theta-45^\circ=0.567^\circ$ from its place in the square. The lattice must therefore turn by 0.57° to bring it back to the wall, and the relative rotation is 0.57°.

## Where it fails

The value of $\theta$ is right, and so is the choice of the diagonal, although no reason was given for it. The fault is in the last sentence. It compares variant 1 with an imagined square, while the question compares variant 1 with variant 2.

In variant 2, before any turn, the long edge lies along $x$. Its diagonal therefore makes with $x$ the angle

$$
\arctan\frac{a}{b}=90^\circ-\theta=44.433^\circ .
$$

This diagonal has also left the 45° line, by the same amount but in the opposite sense. Turning variant 2 by 0.567° brings its diagonal to 45°, while that of variant 1 is still at 45.567°. Half of the misfit remains, and the wall is not coherent.

The angle 0.57° does have a meaning. If the wall is held at 45°, variant 1 must turn clockwise by 0.567° and variant 2 counterclockwise by 0.567°. Each angle is a rotation relative to the square. The relative rotation of the two lattices is their sum.

## Solution

**Describing a line in both variants.** Imagine a square lattice from which both variants are made by stretching. A material line is labelled by two numbers $(u,v)$, which count cell edges along $x$ and $y$. In variant 1 a cell edge measures $a$ along $x$ and $b$ along $y$; in the unturned variant 2 these lengths are exchanged. The same line is thus the vector

$$
\mathbf r_1=(au,\;bv),\qquad \mathbf r_2=(bu,\;av).
$$

The wall contains $c$ and one in-plane line. The axis $c$ already has the same length and direction in both variants. Keeping it common means that variant 2 can turn only about $c$. If the in-plane line also matches, every vector in the wall matches, because each is a sum of multiples of these two. One in-plane line is therefore all that has to be found.

**Equal lengths fix the wall.** A rotation does not change a length, so the two vectors must be equally long before variant 2 is turned:

$$
a^2u^2+b^2v^2=b^2u^2+a^2v^2 .
$$

Collecting the terms on one side gives

$$
(a^2-b^2)(u^2-v^2)=0 .
$$

Since $a\neq b$, the first factor is not zero, and $u^2=v^2$. The line has $v=u$ or $v=-u$: the wall follows one of the two diagonals of the cell. This supplies the reason missing from the tempting solution. If $a=b$, the condition holds for every line and no wall direction is singled out, because there are then no distinct variants as far as the cell shape goes.

**Equal directions fix the rotation.** Take $v=u$ and count angles counterclockwise from $x$. The diagonal lies at $\theta$ in variant 1 and at $90^\circ-\theta$ in the unturned variant 2. Variant 2 must turn by the difference,

$$
\varphi=\theta-(90^\circ-\theta)=2\theta-90^\circ=2\arctan\frac{b}{a}-90^\circ .
$$

With the given edges,

$$
\varphi=45.567^\circ-44.433^\circ=1.13^\circ .
$$

For the other wall, $v=-u$, the diagonals lie at $-\theta$ and $-(90^\circ-\theta)$. The turn is then $-\theta+(90^\circ-\theta)=-\varphi$. The two possible walls need rotations of equal size and opposite sense.

## The same answer without choosing a wall

The rotation can also be found without first asking which line lies in the wall. Let variant 2 be turned by an unknown angle $\psi$. A line $(u,v)$ is common to both variants if the two vectors agree:

$$
\begin{pmatrix}\cos\psi&-\sin\psi\\ \sin\psi&\cos\psi\end{pmatrix}
\begin{pmatrix}bu\\ av\end{pmatrix}
-\begin{pmatrix}au\\ bv\end{pmatrix}=0 .
$$

Written as a matrix acting on $(u,v)$, this is

$$
\begin{pmatrix}b\cos\psi-a&-a\sin\psi\\ b\sin\psi&a\cos\psi-b\end{pmatrix}
\begin{pmatrix}u\\ v\end{pmatrix}=0 .
$$

A solution other than $u=v=0$ exists if and only if the determinant vanishes. Multiplying out,

$$
(b\cos\psi-a)(a\cos\psi-b)+ab\sin^2\psi
$$

$$
=ab(\cos^2\psi+\sin^2\psi)+ab-(a^2+b^2)\cos\psi ,
$$

so the condition is

$$
\cos\psi=\frac{2ab}{a^2+b^2}.
$$

The right side lies between 0 and 1 when $a\neq b$, because $a^2+b^2-2ab=(b-a)^2>0$. Within one full turn this equation thus has two solutions, equal in size and opposite in sign. (A half turn about $c$ maps the lattice onto itself, so adding $180^\circ$ to either solution gives the same lattice and the same wall.) They are the angles already found: from $\varphi=2\theta-90^\circ$ and $\tan\theta=b/a$,

$$
\cos\varphi=\sin2\theta=\frac{2\tan\theta}{1+\tan^2\theta}=\frac{2ab}{a^2+b^2}.
$$

A numerical search for the zeros of the determinant over a full turn, with the given edges, found two, at plus and minus 1.1345°. The common lines belonging to them were the two diagonals.

## A form that shows the size

Half the rotation is $\varphi/2=\theta-45^\circ$. The formula for the tangent of a difference gives

$$
\tan\frac{\varphi}{2}=\frac{\tan\theta-1}{1+\tan\theta}=\frac{b-a}{b+a}.
$$

Define the relative difference of the edges, measured against their mean, as

$$
d=\frac{b-a}{(a+b)/2}=\frac{0.10}{5.05}=0.0198 .
$$

Then $\tan(\varphi/2)=d/2$. Since $\arctan z=z-z^3/3+\dots$ for small $z$,

$$
\varphi=2\arctan\frac d2=d-\frac{d^3}{12}+\dots\quad\text{(radians)} .
$$

To leading order the rotation in radians equals the relative difference of the edges. Here this gives 0.0198 rad, or 1.13°. The first neglected term is smaller than $d$ by the factor $d^2/12$, about $3\times10^{-5}$, and does not affect the quoted digits.

The rotation thus depends on the small difference between two nearly equal lengths. An error that is minor for either length can matter for the angle. With $a$ held fixed, differentiating $\varphi=2\arctan(b/a)-\pi/2$ gives

$$
\delta\varphi=\frac{2}{1+b^2/a^2}\,\frac{\delta b}{a}=\frac{2a\,\delta b}{a^2+b^2}.
$$

An error of 0.01 Å in $b$ changes $\varphi$ by $0.10/51.01=0.00196$ rad, or 0.11°. This is a tenth of the answer, although it is only 0.2 percent of $b$. For a material whose edges are known only to 0.01 Å, the first decimal of 1.13° is therefore already uncertain. The second has a meaning only for the edges as stated.

## What the wall looks like

Reflection in a line at angle $\theta$ sends a direction at angle $\alpha$ to $2\theta-\alpha$. Apply this to variant 1, using $2\theta=90^\circ+\varphi$:

- The short edge, at $0^\circ$, goes to $90^\circ+\varphi$. This is where the short edge of variant 2 lies after its turn.
- The long edge, at $90^\circ$, goes to $\varphi$. This is where the long edge of variant 2 lies after its turn.

The turned lattice of variant 2 is the mirror image of variant 1 in the wall, which is why the wall is called a twin wall. Lattice points on the wall coincide, and they repeat along it at the length of the diagonal,

$$
\sqrt{a^2+b^2}=\sqrt{51.01}\ \text{Å}=7.14\ \text{Å}.
$$

The statement concerns the lattice of cells. The atoms inside the cells may shift near the wall. Those shifts affect the energy and width of the wall, but they do not enter the rotation between two unstrained lattices joined by a coherent wall.

To see what the rotation accomplishes, leave it out and pin the two diagonals together at one end. After a length of 10 nm their ends are separated by the chord

$$
2\,(10\ \text{nm})\sin\frac{\varphi}{2}=0.198\ \text{nm}.
$$

That is about two fifths of a cell edge. The turn of 0.57° from the tempting solution would leave about half of this separation.

## The polarization does not turn by 90°

Suppose that the long edge is the polar axis, and that the polarization has magnitude $P$ in both variants. In variant 1 let it point along $+y$, at $90^\circ$. In the turned variant 2 the long edge lies at $\varphi$, so the polarization points either at $\varphi$ or at $180^\circ+\varphi$.

The choice decides whether the wall carries bound charge. Its surface density is the jump in the component of polarization normal to the wall. A unit normal is $\mathbf n=(\sin\theta,-\cos\theta)$. In variant 1,

$$
\mathbf n\cdot\mathbf P_1=-P\cos\theta .
$$

For the direction $180^\circ+\varphi$ in variant 2,

$$
\mathbf n\cdot\mathbf P_2=-P(\sin\theta\cos\varphi-\cos\theta\sin\varphi)=-P\sin(\theta-\varphi).
$$

Because $\theta-\varphi=90^\circ-\theta$, the sine equals $\cos\theta$, and the two normal components agree. This is the head-to-tail wall, without bound charge. The polarization turns across it by

$$
(180^\circ+\varphi)-90^\circ=90^\circ+\varphi=91.13^\circ .
$$

With the opposite sense in variant 2, the angle between the polarizations is $90^\circ-\varphi$. The normal component then changes sign, and the wall carries a charge density of magnitude $2P\cos\theta$. The name "90-degree wall" describes the exchange of axes and is rounded by about one degree.

## A second case: the lattices cannot turn

Now suppose that the surroundings suppress the rotation altogether, while the wall stays coherent and keeps to the diagonal of the square. The variants must then be strained. The strain is about one percent, so small-strain elasticity is adequate for an estimate. Take the material as isotropic, with shear modulus $G$ and Lamé constant $\Lambda$, the two variants as equal in volume, and the elastic strain along $c$ as zero.

Measure strains from a square whose edge is the mean, $(a+b)/2$. The unstressed variants have the strains

$$
s_1=\begin{pmatrix}-d/2&0\\0&d/2\end{pmatrix},\qquad s_2=-s_1 .
$$

Let the actual strains be $e_1$ and $e_2$. Without rotation, the line $(1,1)$ in the wall must deform equally in both variants, so $e_2-e_1$ gives zero when it acts on $(1,1)$. A symmetric matrix with this property has the form $\lambda\,\mathbf n\mathbf n^{T}$, where now $\mathbf n=(1,-1)/\sqrt2$ and $\lambda$ is free.

The elastic strains are $\varepsilon_i=e_i-s_i$. Their half difference is

$$
h=\tfrac12(\varepsilon_2-\varepsilon_1)=\tfrac12\lambda\,\mathbf n\mathbf n^{T}+s_1 ,
$$

because $s_2-s_1=-2s_1$. Let $m$ be their mean, so that $\varepsilon_1=m-h$ and $\varepsilon_2=m+h$. The energy density $W(\varepsilon)=G\,\mathrm{tr}\,\varepsilon^2+\tfrac12\Lambda(\mathrm{tr}\,\varepsilon)^2$ is quadratic. On averaging over the two variants the cross terms cancel, leaving $W(m)+W(h)$. The mean $m$ is free, and the lowest energy has $m=0$.

To evaluate $W(h)$, note that $\mathrm{tr}\,s_1=0$, $\mathrm{tr}\,s_1^2=d^2/2$ and $\mathbf n^{T}s_1\mathbf n=\tfrac12(-d/2+d/2)=0$. Hence

$$
W(h)=G\left(\frac{\lambda^2}{4}+\frac{d^2}{2}\right)+\frac{\Lambda\lambda^2}{8}.
$$

The minimum is at $\lambda=0$. The elastic strain of variant 1 is then $-s_1$, which cancels its natural strain, and variant 2 behaves likewise. Both cells are forced into the same square: the long edge is compressed and the short edge stretched, each by $d/2=0.99$ percent. The stress has the magnitude $2G(d/2)=Gd$, and the energy density is $Gd^2/2$.

For a rough $G=80$ GPa,

$$
Gd=80\ \text{GPa}\times0.0198=1.58\ \text{GPa},\qquad \tfrac12Gd^2=15.7\ \text{MJ/m}^3 .
$$

With a rough third edge of 5.25 Å and four HfO$_2$ units per cell, each unit occupies 33.5 Å$^3$, and the energy is about 3.3 meV per unit. A numerical minimization over all strain pairs allowed by the wall, with $\Lambda=100$ GPa, gave the same stress and energy. The value depends on keeping the wall on the diagonal. For an unrotated wall along a cell edge, $\mathbf n^{T}s_1\mathbf n\neq0$, and the same steps give the lower elastic energy $Gd^2(G+\Lambda)/[2(2G+\Lambda)]$, about 10.9 MJ/m$^3$; such a wall would carry bound charge.

Between free and fully clamped, let the elastic strain remove a fraction $f$ of the edge difference. The actual difference is $(1-f)d$, so the coherent rotation is $(1-f)d$ to leading order. The energy density is $f^2$ times the fully clamped value. Removing half the difference would leave a rotation of 0.57° at a quarter of the energy, about 3.9 MJ/m$^3$. This is the number from the tempting solution, but here it describes a strained crystal and not the one in the problem.

## Beside real hafnia films

The edges are set in the rough range of ferroelectric orthorhombic hafnia, whose cell edges are near 5.0, 5.05 to 5.1 and 5.25 Å, the middle one being polar. The value 5.10 Å is at the upper end for the polar edge and 5.00 Å at the lower end for the short one, so a difference of 0.10 Å is generous. Cells reported from a single calculation or measurement usually put these two edges only a few hundredths of an ångström apart; a difference of 0.03 Å gives a rotation of about 0.34° and $Gd^2/2$ of about 1.4 MJ/m$^3$. A value of 5.05 Å, with $a$ unchanged, would halve the edge difference and, to leading order, the rotation.

Memory capacitors use films of roughly 10 nm, made of small grains between electrodes. Free rotation cannot be taken for granted there. The model above applies where the surroundings resist the relative rotation itself; the angle then falls from 1.13° towards zero as the elastic strain removes the edge difference. Surroundings that fix only the average shape of a grain act differently. They set the mean strain $m$ but leave the half difference $h$ free, so a grain divided into many thin alternating variants can keep $h=0$ and the full relative rotation, paying only $W(m)$ plus wall and boundary energies. Which case is closer for a grain of about 10 nm depends on those energies, which are not computed here. The calculation above gives the cost of suppressing the rotation, not the state of a particular film.

Two other neglected effects, estimated here with rough inputs, are smaller than the effect of suppressing the rotation entirely. Since $\delta\varphi=2ab/(a^2+b^2)\times\delta b/b$ at fixed $a$, and the prefactor is close to 1, a strain of the long edge changes the angle by nearly the same number of radians:

- A field of 3 MV/cm and a rough piezoelectric coefficient of 5 pm/V give a strain of $3\times10^8\ \text{V/m}\times5\times10^{-12}\ \text{m/V}=0.15$ percent, and a change of 0.09°. This assigns the same long-edge strain to both variants. A uniform field would strain them differently; if only one of the two long edges were strained, to $b'$, the change would be about 0.04°. The equal-length condition would then read $(b^2-a^2)u^2=(b'^2-a^2)v^2$, and a coherent wall would leave the diagonal by about 1°. A field this strong also exceeds the usual coercive field of hafnia films and can switch the polarization or move the wall. The figure is therefore only an estimate of size, valid while no switching takes place.
- A rough difference of $5\times10^{-6}$ per K between the thermal expansions of the two edges, over 100 K, gives a strain of 0.05 percent and a change of 0.03°.

For two unstrained, freely turning variants with the stated edges, the relative rotation beyond exact axis exchange is 1.13°. The numerical output below lists the values used.

## Numbers as computed

```
short axis a: 5.00 angstrom
long axis b: 5.10 angstrom
axis ratio b/a: 1.0200
diagonal angle in variant 1: 45.5673 degrees
diagonal angle in variant 2, unturned: 44.4327 degrees
half rotation, theta - 45: 0.5673 degrees
relative rotation, formula: 1.1345 degrees
relative rotation, search: 1.1345 degrees
relative rotation: 0.01980 rad
small-difference estimate d: 0.01980 rad
small-difference estimate: 1.1346 degrees
repeat length along wall: 7.142 angstrom
head-to-tail polarization turn: 91.13 degrees
wall length for gap estimate: 10 nm
gap without extra rotation: 0.198 nm
assumed long-axis error: 0.01 angstrom
rotation change from axis error: 0.112 degrees
assumed field: 3 MV/cm
assumed piezoelectric coefficient: 5 pm/V
field-induced strain: 0.15 percent
rotation change from field: 0.086 degrees
assumed expansion difference: 5.0e-06 per K
assumed temperature rise: 100 K
rotation change from heating: 0.029 degrees
assumed shear modulus G: 80 GPa
assumed Lame constant: 100 GPa
assumed third axis: 5.25 angstrom
clamped elastic strain, size: 0.99 percent
clamped stress, size: 1.58 GPa
clamped energy density: 15.7 MJ/m3
volume per HfO2 unit: 33.47 cubic angstrom
clamped energy per HfO2 unit: 3.28 meV
```
